\section*{Split-Operator Photodissociation Spectra and the Error from Absorbing Boundaries}

\section{What dimension and symmetry tell}

An absorption line shape $S(E)$ is a probability per unit energy. The overlap $C(t)$ of a wavepacket with its starting state has no dimension. An integral of $C$ over time, divided by $\hbar$, has the dimension of $S$, and $Et/\hbar$ is a dimensionless phase that can select $E$. The number in front follows from the delta function and a symmetry. For a Hermitian Hamiltonian $H$ and a normalised state $\phi$,
\begin{equation}
C(t)=\langle\phi|e^{-iHt/\hbar}|\phi\rangle,\qquad C(-t)=C(t)^*,
\end{equation}
so negative times repeat what positive times already tell. Writing the delta function as a time integral and folding it gives
\begin{align}
S(E)&=\langle\phi|\delta(E-H)|\phi\rangle
=\frac1{2\pi\hbar}\int_{-\infty}^{\infty}C(t)e^{iEt/\hbar}dt\nonumber\\
&=\frac1{\pi\hbar}\,\mathrm{Re}\int_0^\infty C(t)e^{iEt/\hbar}dt. \label{S}
\end{align}
The last step holds because the integrand at $-t$ is the complex conjugate of that at $t$.

The harm an absorbing boundary does can also be put in terms of a dimensionless number. If a wave returns from the boundary, it comes back multiplied by a complex number $\rho(E)$. Section \ref{ripple} shows that, with one open channel, the ratio of the computed to the true line shape depends on $\rho$ alone, and finds that function.

\section{Model and cross section}

Let $x$ be the stretch of one bond from equilibrium and $m$ its reduced mass. The lower state is a harmonic well of quantum $\hbar\omega$, with ground state
\begin{equation}
\phi(x)=(2\pi s^2)^{-1/4}e^{-x^2/4s^2},\qquad s^2=\frac{\hbar}{2m\omega}.
\end{equation}
The upper state is repulsive:
\begin{equation}
H=T+V,\quad T=\frac{p^2}{2m},\quad V(x)=D+Ae^{-x/b}.
\end{equation}
Energies $E$ count from the minimum of the lower well, so the photon energy is $E_{\rm ph}=E-\hbar\omega/2$. The transition dipole $\mu$ is taken as independent of $x$.

A field $F_0\cos(\omega_{\rm ph}t)$ couples the states with strength $\mu_eF_0/2$ in the resonant term, where $\mu_e$ is the dipole component along the field. The golden rule gives the rate $\Gamma=(2\pi/\hbar)(\mu_eF_0/2)^2S$. The intensity is $I=\epsilon_0cF_0^2/2$. Dividing absorbed power by intensity, and using $\langle\mu_e^2\rangle=\mu^2/3$ for random orientation,
\begin{equation}
\sigma=\frac{\hbar\omega_{\rm ph}\Gamma}{I}
=\frac{\pi\omega_{\rm ph}\mu^2}{3\epsilon_0c}S
=\frac{4\pi^2\alpha}{3}E_{\rm ph}\frac{\mu^2}{e^2}S. \label{sigma}
\end{equation}
The last form uses $1/(\epsilon_0c)=4\pi\hbar\alpha/e^2$, with $\alpha$ the fine-structure constant.

The example is a Si--CH$_3$ bond in a porous SiCOH low-$k$ film under vacuum-ultraviolet light from a plasma. Rough values are $D=A=4$ eV, $b=0.06$ nm, $\hbar\omega=0.09$ eV and $\mu=0.05\,e\,$nm. Masses of 15 u and 28 u give $m=15\times28/43=9.77$ u and $s=0.00488$ nm.

\section{The split-operator step and its error}

An absorber replaces $V$ by $V-iW$, with $W\ge0$ and zero where $\phi$ is appreciable. One step of length $\Delta t$ is
\begin{equation}
U=e^{a/2}e^{d}e^{a/2},\quad a=-\frac{i\Delta t}{\hbar}(V-iW),\quad d=-\frac{i\Delta t}{\hbar}T. \label{U}
\end{equation}
The factors in $a$ multiply the wave point by point. The factor in $d$ multiplies its Fourier transform by $\exp(-i\hbar k^2\Delta t/2m)$.

To find the error, expand $U$. Its second-order terms are
\begin{equation}
\tfrac18a^2+\tfrac18a^2+\tfrac14a^2+\tfrac12d^2+\tfrac12(ad+da)=\tfrac12(a+d)^2,
\end{equation}
which agree with $e^{a+d}$. At third order, products with two factors $a$ have coefficients $\frac18,\frac14,\frac18$ for $a^2d,ada,da^2$, where the true value is $\frac16$ each. Products with two factors $d$ have $\frac14,0,\frac14$ for $ad^2,dad,d^2a$, again against $\frac16$. The differences combine into
\begin{equation}
U-e^{a+d}=-\tfrac1{24}[a,[a,d]]+\tfrac1{12}[d,[d,a]]+O(\Delta t^4).
\end{equation}
The local error is thus of order $\Delta t^3$. A run to fixed time $t$ has $t/\Delta t$ steps, and no step enlarges an earlier error: the kinetic factor is unitary, and the potential factors have modulus $e^{-W\Delta t/2\hbar}\le1$. The global error is of order $\Delta t^2$ for smooth potentials and states.

The first commutator has a simple size. From $[V,p]=i\hbar V'$ one finds $[V,p^2]=i\hbar(V'p+pV')$, hence $[V,[V,T]]=-\hbar^2V'^2/m$. With $W=0$, its contribution to $U$ is $+i\Delta t^3V'^2/(24m\hbar)$. Comparison with $-i\,\delta E\,\Delta t/\hbar$ gives
\begin{equation}
\delta E=-\frac{\Delta t^2V'^2}{24m}.
\end{equation}
At $x=0$, $|V'|=A/b=66.7$ eV/nm. For $\Delta t=0.04$ fs this is $-3\times10^{-6}$ eV, far below the width of the line.

The order was tested on 256 points of spacing 0.001 nm, without an absorber, by comparing the wave at 6 fs with full diagonalization. Halving the step from 0.1 to 0.05 fs divided the error norm by 4.0.

\subsection{Half the propagation time}

The kinetic factor depends on $k^2$, so its kernel in $x$ is unchanged when its two points are exchanged. The potential factors are diagonal. Hence $U$ equals its transpose, $U^{\mathsf T}=U$, even with $W>0$. For real $\phi$ and $\psi_n=U^n\phi$,
\begin{equation}
C(2n\Delta t)=\phi^{\mathsf T}U^nU^n\phi
=(U^n\phi)^{\mathsf T}(U^n\phi)=\int\psi_n(x)^2dx. \label{square}
\end{equation}
The integrand is a square, not a squared modulus. A run to $t$ thus yields $C$ to $2t$. In the run with the strong absorber below, \eqref{square} and the direct overlap agreed to $2\times10^{-15}$, where $C(0)=1$.

\subsection{The time sum}

Let $C$ be sampled at spacing $\tau$. The trapezoidal form of \eqref{S} gives the term at $t=0$ half weight. Unfolded, it is a sum over positive and negative times. Inserting $C(t)=\int S(E')e^{-iE't/\hbar}dE'$ and
\begin{equation}
\sum_{n=-\infty}^{\infty}e^{i(E-E')n\tau/\hbar}
=\frac{2\pi\hbar}{\tau}\sum_{j=-\infty}^{\infty}\delta\!\left(E-E'-\frac{jh}{\tau}\right)
\end{equation}
gives
\begin{equation}
S_\tau(E)=\sum_{j=-\infty}^{\infty}S\!\left(E-\frac{jh}{\tau}\right).
\end{equation}
The time sum adds displaced copies of the spectrum. With $\tau=2\Delta t=0.08$ fs they lie 52 eV apart, while this line is a fraction of an electronvolt to a few electronvolts across. The space grid must also hold the momentum: $\pi/\Delta x$ is 6280 nm$^{-1}$ for $\Delta x=0.0005$ nm, against $k=1370$ nm$^{-1}$ at 4 eV kinetic energy.

\section{Two checks on the line shape}

Since $\int\delta(E-H)dE=1$, the area of $S$ is one. Its mean is $\langle H\rangle$. A harmonic ground state has $\langle T\rangle=\hbar\omega/4$. For the exponential, completing the square,
\begin{equation}
-\frac{x^2}{2s^2}-\frac xb=-\frac{(x+s^2/b)^2}{2s^2}+\frac{s^2}{2b^2},
\end{equation}
leaves a normalised Gaussian times a constant. Therefore
\begin{equation}
\langle E\rangle=D+Ae^{s^2/2b^2}+\frac{\hbar\omega}{4}
=4+4.0132+0.0225=8.036\ {\rm eV}.
\end{equation}
Integrating the line shape from stationary waves gives the same 8.036 eV.

If the motion during the decay of $C$ is neglected, $T$ drops out and
\begin{equation}
S_{\rm refl}(E)=\int\phi^2\delta(E-V)dx=\frac{\phi(x_E)^2}{|V'(x_E)|},\quad V(x_E)=E. \label{refl}
\end{equation}
Here $|V'(x_E)|=(E-D)/b$. This is the reflection principle: the steep potential maps the spread of bond lengths onto energy. Near $x=0$ it predicts an rms width $As/b=0.325$ eV, or a full width at half maximum of $2.355\times0.325=0.77$ eV. The full calculation also gives 0.77 eV. Point by point, however, \eqref{refl} errs by up to 7.6\% of the peak. A shift $\delta$ of a Gaussian of rms width $w$ changes it by at most $0.61\,\delta/w$ of its peak, so the missing mean kinetic energy of 0.0225 eV explains about 4\%. The rest was not separated into causes.

\section{What a returning wave does to the spectrum}
\label{ripple}

With an absorber, the half-line integral gives
\begin{equation}
S_{\rm abs}=-\frac1\pi\,\mathrm{Im}\langle\phi|G|\phi\rangle,\qquad G=(E-H+iW)^{-1},
\end{equation}
because $\int_0^\infty e^{i(E-H+iW)t/\hbar}dt=i\hbar G$. First take the true open problem. Let $\psi$ be the real solution that vanishes inside the wall, normalised per unit energy. Far out,
\begin{equation}
\psi=N\sin\theta,\quad \theta=kx+\delta,\quad N^2=\frac{2m}{\pi\hbar^2k}.
\end{equation}
Let $\chi$ be the real solution that tends to $\cos\theta$. The outgoing wave is then $f=\chi+i\psi/N$, which tends to $e^{i\theta}$.

The Green function is a product $B\psi(x_<)f(x_>)$, where $x_<$ and $x_>$ are the smaller and larger coordinates. Its slope must jump by $2m/\hbar^2$. The Wronskian is constant and can be taken far out:
\begin{equation}
\psi f'-\psi'f=Nk\,e^{i\theta}(i\sin\theta-\cos\theta)=-Nk.
\end{equation}
So $B=-2m/(\hbar^2Nk)$. Only the part $i\psi/N$ of $f$ is imaginary, and $B/N=-\pi$. This gives $S=|\langle\psi|\phi\rangle|^2$, as it should.

Now let the absorber send back part of the wave. The regular solution is proportional to $e^{-i\theta}-e^{i\theta}$, so the inner wall turns an incoming $e^{-i\theta}$ into $-e^{i\theta}$. Define $\rho$ as the factor for a whole tour, absorber and wall. The absorber then turns $f$ into $-\rho f^*$, and the outer solution is
\begin{equation}
u=f-\rho f^*=(1-\rho)\chi+i(1+\rho)\frac{\psi}{N}.
\end{equation}
Its Wronskian with $\psi$ comes from $\chi$ alone and is $-(1-\rho)Nk$. The Green function becomes
\begin{equation}
G=B\,\psi(x_<)\left[\chi(x_>)+i\,\frac{1+\rho}{1-\rho}\,\frac{\psi(x_>)}{N}\right].
\end{equation}
The term in $\chi$ is real. Taking the imaginary part,
\begin{equation}
\boxed{\frac{S_{\rm abs}}{S}=\mathrm{Re}\,\frac{1+\rho}{1-\rho}
=1+2\,\mathrm{Re}(\rho+\rho^2+\cdots)} \label{law}
\end{equation}
for $|\rho|<1$. The conditions are one open channel, no overlap of $\phi$ with the absorber, and a time integral carried to convergence. Each power of $\rho$ is one more echo.

With $\rho=|\rho|e^{i\vartheta}$, the ratio is $(1-|\rho|^2)/(1-2|\rho|\cos\vartheta+|\rho|^2)$. Its extremes are
\begin{equation}
\frac{1+|\rho|}{1-|\rho|}\quad\text{and}\quad\frac{1-|\rho|}{1+|\rho|}. \label{ext}
\end{equation}
For small $|\rho|$ the relative ripple is $\pm2|\rho|$. The returning probability $|\rho|^2$ is therefore a poor measure of spectral error: the error is linear in the amplitude, because the echo interferes with the state that launched it.

If $|\rho|$ and $S$ hardly change over one ripple, all powers in \eqref{law} average to zero and the mean ratio is one. A smoothed spectrum can then look right although its fine structure is false. In the opposite limit, $|\rho|\to1$, the ratio becomes a row of narrow peaks at $\vartheta=2\pi j$. These are the levels of a closed box.

\section{How large the returning wave is}

Take $W=\eta(s_a/L)^n$, with $s_a$ the distance from the onset and $L$ the absorber length. There are two sources of return.

\subsection{Incomplete absorption}

For $W\ll E_k$, with $E_k$ the kinetic energy and $v$ the speed, the local wave number is
\begin{equation}
\frac{\sqrt{2m(E_k+iW)}}{\hbar}\simeq k+\frac{iW}{\hbar v}.
\end{equation}
One pass multiplies the amplitude by $\exp(-\int W\,ds_a/\hbar v)$, and the integral of $W$ is $\eta L/(n+1)$. If the outer edge reflects everything, two passes give
\begin{equation}
|\rho|=\exp\!\left[-\frac{2\eta L}{(n+1)\hbar v}\right]. \label{pass}
\end{equation}
The periodic Fourier grid has such an edge here. It runs from $-0.08$ to 0.688 nm, and its right end joins the left end, where $V=19$ eV.

For $n=2$, $L=0.288$ nm and $\eta=0.04$ eV, at $E_k=4$ eV, $v=0.00889$ nm/fs and $\hbar v=0.00585$ eV\,nm. The exponent is $2(0.04)(0.288)/[3(0.00585)]=1.31$, so $|\rho|=0.269$. Equation \eqref{ext} predicts extremes of 1.736 and 0.576. Propagation, with $C$ kept to 1200 fs, gave 1.736 and 0.575 in a window of 0.06 eV around $E=8$ eV. The linear estimate $1\pm2|\rho|$ would give 1.54 and 0.46.

\subsection{Reflection at the onset}

Write the stationary equation as $u''+k^2u=-(2mi/\hbar^2)Wu$. The outgoing Green function of the left side is $e^{ik|s_a-s_a'|}/(2ik)$. To first order in $W$, an incident $e^{iks_a}$ returns with amplitude
\begin{equation}
r=-\frac{m}{\hbar^2k}\int W(s_a)e^{2iks_a}ds_a. \label{born}
\end{equation}
The far end contributes little if the wave has been damped there. The onset part follows from $\int_0^\infty s^ne^{-qs}ds=n!/q^{n+1}$ with $q\to-2ik$. Using $m/\hbar^2=k^2/2E_k$,
\begin{equation}
|r|\simeq\frac{k\eta}{2E_k}\,\frac{n!}{L^n(2k)^{n+1}}
=\frac{\eta\,n!}{4E_k(2kL)^n}. \label{onset}
\end{equation}
Raising the power from $n-1$ to $n$ multiplies $|r|$ by $n/(2kL)$, so a softer onset lowers this first-order term when $2kL>n$. It need not lower the total return: at fixed $\eta$ and $L$ a larger $n$ absorbs less, by \eqref{pass}, and makes $W$ rise more steeply where it becomes comparable with $E_k$, which \eqref{onset} does not describe. For the slow wave below, with $2kL=56$, the total $|r|$ falls to $7\times10^{-6}$ at $n=4$, then rises to $4\times10^{-5}$ at $n=5$ and $1\times10^{-3}$ at $n=8$. The formula fails near threshold, where $E_k$ is no longer large compared with the relevant $W$ and the wavelength approaches $L$.

A slow wave provides a test: $E_k=0.02$ eV, $\eta=0.05$ eV and the same $L$. Stationary integration gave $|r|=4.03\times10^{-4}$ for $n=2$, equal to \eqref{onset} at this precision. For $n=3$ it gave $2.14\times10^{-5}$, 1.5\% below the formula. The difference is a return from the outer edge: with the edge moved out to $1.4L$ and $W$ still rising by the same law, $|r|$ becomes $2.17\times10^{-5}$, as the formula gives.

For a step, $n=0$, the grid itself matters. The integral in \eqref{born} becomes a sum,
\begin{equation}
\Delta x\left|\sum_{j=0}^{\infty}e^{2ikj\Delta x}\right|
=\frac{\Delta x}{2\sin k\Delta x},
\end{equation}
with slight damping understood. The continuous value is $1/(2k)$, so sampling raises $|r|$ by $k\Delta x/\sin k\Delta x$. For $\eta=0.5$ eV and $E_k=4$ eV the ideal step gives $0.5/16=0.0312$. Here $k\Delta x=0.684$, the factor is 1.08, and the prediction is 0.0338. The ripple in the propagated spectrum corresponds to 0.0337.

The returning probability is then only $1.1\times10^{-3}$, yet the spectrum swings between 0.935 and 1.070 times its true value.

\subsection{Choosing the absorber, or omitting it}

Equation \eqref{pass} is worst for fast waves and \eqref{onset} for slow ones. An absorber of given shape must satisfy the first at the highest energy and the second at the lowest energy of interest. With $n=2$ and $\eta=0.6$ eV, the exponent in \eqref{pass} is 19.7 at 4 eV, and \eqref{onset} gives $1.2\times10^{-7}$. The spectrum differed from that of stationary continuum waves by at most $9\times10^{-6}$ of the peak. The estimated return is too small to cause this. The splitting causes an error of this order: in a run without an absorber, with $C$ kept to 60 fs, it alone changes the spectrum by up to about $5\times10^{-6}$ of the peak, and by a quarter of that when the step is halved. The stationary waves, integrated with Numerov steps of $10^{-4}$ nm, carry an error of their own, also about $5\times10^{-6}$ of the peak.

The echo time follows from classical motion. A particle released at rest at $x=0$ obeys
\begin{equation}
x(t)=2b\ln\cosh\frac{vt}{2b},\qquad \tfrac12mv^2=A.
\end{equation}
Indeed $\dot x=v\tanh(vt/2b)$ and $e^{-x/b}=1/\cosh^2(vt/2b)$, so $\frac12m\dot x^2+Ae^{-x/b}=A$. The tour to the edge and back takes
\begin{equation}
t_r=\frac{4b}{v}\,\mathrm{arcosh}\,e^{x_{\rm edge}/2b}=173.5\ {\rm fs}.
\end{equation}
The overlap showed its largest late maximum at 172.6 fs. A delay $t_r$ means $d\vartheta/dE=t_r/\hbar$, hence a ripple period $h/t_r=0.024$ eV.

The first decay is much faster: $|C|$ falls below 0.01 after 6.2 fs. Cutting the time integral at 60 fs, before the echo, left an error of $9\times10^{-6}$ of the peak even with the weak absorber. For direct dissociation an absorber is thus unnecessary if $C$ has died before the first echo and the integral stops there. On a grid of fixed length it is needed when the run must go on past the first echo, as for long-lived resonances.

\section{Reading the result for a low-$k$ film}

The model cross section peaks at $E_{\rm ph}=7.99$ eV, or 155 nm; $S$ alone peaks at 7.97 eV. For a nearly Gaussian line of unit area, the peak of $S$ is $0.939/0.769=1.22$ eV$^{-1}$. Equation \eqref{sigma} gives
\begin{equation}
\sigma=0.2881\times7.99\times\frac{0.05^2}{3}\times1.22
=2.34\times10^{-3}\ {\rm nm^2},
\end{equation}
which is $2.3\times10^{-17}$ cm$^2$. First-order excitation by a 200 fs pulse gives the same value within 1\%. With a rough density of $5\times10^{21}$ bonds per cm$^3$, the penetration depth $1/(\sigma n_b)$ is 85 nm. A fluence of $10^{16}$ cm$^{-2}$ at the peak breaks at most $1-e^{-0.234}=21\%$ of the bonds at the film surface, for this cross section. The bound assumes that every absorbed photon breaks its bond.

Porous SiCOH films do lose methyl groups under vacuum-ultraviolet plasma light, and the inputs are meant to be of typical size, but this potential is not an electronic-structure result. The cross section scales as $\mu^2$, so a dipole wrong by a factor of two changes it fourfold. The Si--O network and defects also absorb, which shortens the real depth. A methyl group caught in its pore may rebind, which lowers the yield. Other excited states and curve crossings are outside the model.

The remaining omissions can be sized, one at a time with the other inputs fixed:
\begin{itemize}
\item Site-to-site energy disorder of 0.2 eV rms widens the line by 17\%. Holding silicon rigid at the same frequency narrows it by 19\%. Vibrational heat at 330 K widens it by 4\%.
\item A Morse lower well of depth 4 eV shifts the mean by $-0.037$ eV. A dipole growing by 10\% per 0.01 nm shifts it by $-0.032$ eV. Trapped charge giving 5 MV/cm, a field near breakdown for many porous films, shifts it by 0.025 eV in size if the state dipoles differ by $0.05\,e\,$nm.
\item A Lorentz local field at refractive index 1.4 multiplies the cross section by 1.24.
\item Radiative decay, at about 2 ns, is far too slow to compete with departure.
\end{itemize}

A pore wall that sent part of the wave straight back without energy loss would act as the reflecting boundary of \eqref{law}. At 0.3 nm it returns the fragment after 86 fs. Averaging the echo over Gaussian site shifts of rms size $g$ multiplies it by $\exp[-(gt/\hbar)^2/2]$. For $g=0.2$ eV the exponent is about $-343$, so the film spectrum would show no such ripple in this model. Further digits stand in the numerical output.

\section*{Calculated quantities}
\begin{verbatim}
Reduced mass: 9.7674 u
Asymptote D: 4 eV
Repulsion A: 4 eV
Decay length b: 0.06 nm
Vibrational quantum: 0.09 eV
Rms bond spread: 0.004876 nm
Grid spacing: 0.0005 nm
Grid points: 1536
Time step: 0.04 fs
Absorber onset; outer edge at 0.4 nm + length: 0.4 nm
Absorber length: 0.288 nm
Mean energy from spectrum: 8.0357 eV
Mean energy from formula: 8.0357 eV
Splitting error ratio on halving step: 4
Largest square-trick discrepancy in C: 2.1e-15
Time for |C| to fall below 0.01: 6.16 fs
Reflection-principle error / peak: 0.0759
Strong absorber height: 0.6 eV
Strong-absorber spectrum error / peak: 9e-06
Strong-absorber onset |r| at 4 eV: 1.21e-07
Speed at 4 eV kinetic energy: 0.00889 nm/fs
Weak absorber height: 0.04 eV
Weak absorber |rho| predicted: 0.2691
Weak absorber |rho|^2: 0.0724
Weak ripple max, min seen: 1.7364, 0.5754
Weak ripple max, min predicted: 1.7365, 0.5759
Echo time seen, classical: 172.6, 173.5 fs
Ripple period from classical echo: 0.0238 eV
Error / peak, integral cut at 60 fs: 8.9e-06
Abrupt absorber height: 0.5 eV
Abrupt |rho| seen, grid formula, ideal step: 0.0337, 0.0338, 0.0312
Abrupt |rho|^2 seen: 0.00113
Abrupt ripple max, min seen: 1.0699, 0.9350
Onset |r|, power 2, 0.02 eV kinetic, 0.05 eV high: 4.030e-04; formula 4.031e-04
Onset |r|, power 3, 0.02 eV kinetic, 0.05 eV high: 2.139e-05; formula 2.172e-05
Transition dipole: 0.05 e nm
Absorption peak: 7.987 eV = 155.2 nm
Absorption full width at half maximum: 0.769 eV
Peak cross section: 2.34e-17 cm^2
Peak cross section from 200 fs pulse: 2.33e-17 cm^2
Bond density (rough): 5e+21 cm^-3
Penetration depth at peak: 85.3 nm
Photon fluence: 1e+16 cm^-2
Broken fraction at peak, unit yield: 0.209
Thermal width factor at 330 K: 1.043
Width factor, 0.2 eV rms site disorder: 1.174
Width factor, rigid silicon, same frequency: 0.807
Mean shift, Morse ground well of depth 4 eV: -0.037 eV
Mean shift, dipole slope 10 /nm: -0.032 eV
Stark shift, 5 MV/cm, 0.05 e nm dipole change: 0.025 eV
Local-field factor, refractive index 1.4: 1.245
Cage wall at 0.3 nm, echo time: 86.2 fs
Cage ripple left after site disorder: 1.5e-149
Radiative lifetime estimate: 2.1 ns
\end{verbatim}
